\section*{Phosphorene: how parabolic is the armchair band?}

The armchair effective mass of phosphorene assumes that the interband coupling is small compared with the gap. This tutorial finds the first correction to that mass and evaluates it for a doped monolayer channel.

\subsection*{The model}

Let $x$ be the armchair and $y$ the zigzag direction, and measure energy from midgap. Take nondegenerate band-edge states at $\Gamma$ whose product transforms like $x$ under $D_{2h}$. The interband element is then odd in $k_x$ and even in $k_y$, while the diagonal elements are even in both. To second order in $k$, with phases chosen so that $\gamma>0$,
\begin{equation}
H=\begin{pmatrix}\frac{E_g}{2}+\eta_c k_x^2+\nu_c k_y^2 & \gamma k_x\\ \gamma k_x & -\frac{E_g}{2}-\eta_v k_x^2-\nu_v k_y^2\end{pmatrix}.
\end{equation}
At $k=0$ the interband velocity is $\gamma/\hbar$ along $x$ and zero along $y$, so edge absorption is armchair polarized.

With $D=E_g+(\eta_c+\eta_v)k_x^2+(\nu_c+\nu_v)k_y^2$, the conduction band is
\begin{equation}
E_c=\frac{(\eta_c-\eta_v)k_x^2+(\nu_c-\nu_v)k_y^2}{2}+\sqrt{\frac{D^2}{4}+\gamma^2k_x^2}.
\label{full}
\end{equation}

\subsection*{Where the assumption enters}

For $E_g>0$, expand the root in powers of $k$. Stopping at second order gives
\begin{equation}
m_{cx}=\frac{\hbar^2}{2A},\quad m_{cy}=\frac{\hbar^2}{2\nu_c},\quad A=\eta_c+\frac{\gamma^2}{E_g}.
\end{equation}
This is the parabolic assumption. Keeping the next order of the same matrix adds
\begin{equation}
\Delta E_c=-Ck_x^4-\frac{\gamma^2(\nu_c+\nu_v)}{E_g^2}k_x^2k_y^2,
\end{equation}
\begin{equation}
C=\frac{\gamma^2}{E_g^2}\left(\eta_c+\eta_v+\frac{\gamma^2}{E_g}\right).
\end{equation}

Define the mass at finite $k_x$, on the line $k_y=0$, by $m(k_x)=\hbar^2k_x/(\partial E_c/\partial k_x)$. The slope is $2Ak_x-4Ck_x^3$, hence
\begin{equation}
m(k_x)\simeq m_{cx}(1+\delta),\qquad \delta=\frac{2Ck_x^2}{A}.
\end{equation}

\subsection*{Size in a doped channel}

Take a model monolayer with assumed parameters $E_g=$ 2 eV, $\gamma=$ 0.6 eV\,nm, $\eta_c=\eta_v=$ 0.05 eV\,nm$^2$ and $\nu_c=$ 0.05 eV\,nm$^2$. The edge masses are 0.166 and 0.762 free-electron masses along $x$ and $y$.

Let the electron density be $n=$ 0.1 nm$^{-2}$ at zero temperature, with one valley and twofold spin degeneracy. Filling the parabolic ellipse gives the armchair Fermi wave vector
\begin{equation}
k_F^2=2\pi n\sqrt{\nu_c/A},
\end{equation}
so $k_F=$ 0.541 nm$^{-1}$. This value suffices at first order, because $\delta$ is already proportional to $k_F^2$. The result is $\delta=$ 6.42\%: the armchair mass at the Fermi level exceeds the edge mass by this amount. Differentiating \eqref{full} without expansion at the same $k_F$ gives 6.20\%.

\subsection*{When the gap closes}

As $E_g\to0$ at fixed $k_x$, the first-order term grows as $\delta\to2\gamma^2k_x^2/E_g^2$, so the parabolic expansion cannot be used at $E_g=0$. Return to \eqref{full} with $\nu_c=\nu_v=\nu>0$. At low energy $k_x\sim|E|$ and $k_y\sim|E|^{1/2}$, so the $\eta$ terms are of order $E^2$ and drop out at leading order:
\begin{equation}
E=\pm\sqrt{\gamma^2k_x^2+\nu^2k_y^4}.
\end{equation}
The spectrum is linear along $x$ and quadratic along $y$. The area enclosed by an energy contour scales as $|E|^{3/2}$. Differentiating the number of enclosed states, spin included, gives the density of states per unit area
\begin{equation}
g(E)=\frac{3I}{4\pi^2}\frac{|E|^{1/2}}{\gamma\sqrt{\nu}},\qquad I=2\int_{-1}^{1}\sqrt{1-v^4}\,dv,
\end{equation}
with $I=$ 3.50. The constant armchair mass is thus replaced by a constant armchair speed $\gamma/\hbar$ on the line $k_y=0$.